# Bath orbitals of a Slater determinant from the off-diagonal density matrix: verification in Python

```python
"""
Result under test: a Slater determinant of N electrons in L orthonormal orbitals,
split into a fragment F (n_frag orbitals) and an environment E, is a state of
F plus r bath orbitals times one fixed core determinant, whose orbitals lie in E
and are orthogonal to the bath, where
    r = rank(D_EF) <= min(n_frag, L - n_frag, N, L - N).
The bath is the left singular space of D_EF, and there are 2**r Schmidt terms.

Symbols: C = occupied coefficients (L x N, fragment rows first),
D = C C^dagger with D_ij = <a_j^dagger a_i>, n = eigenvalues of D_FF,
sigma = singular values of D_EF, with sigma^2 = n (1 - n).
Many-electron states are explicit vectors in the 2**L dimensional Fock space.
"""
from math import comb
import numpy as np
from pyscf import gto, scf

TOL = 1e-7   # separates exact zeros (rounding about 1e-15) from real values


def annihilators(n_orb):
    """Jordan-Wigner matrices; orbital 0 is the leftmost tensor factor."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    ops = []
    for i in range(n_orb):
        op = np.eye(1)
        for j in range(n_orb):
            factor = parity if j < i else (lower if j == i else np.eye(2))
            op = np.kron(op, factor)
        ops.append(op)
    return ops


def determinant_state(C, ops):
    """Apply the creation operators of all columns of C to the vacuum."""
    psi = np.zeros(ops[0].shape[0], dtype=complex)
    psi[0] = 1.0
    for p in reversed(range(C.shape[1])):
        psi = sum(C[i, p] * (ops[i].T @ psi) for i in range(len(ops)))
    return psi


def density_matrix(psi, ops):
    """D_ij = <a_j^dagger a_i> from the many-electron vector."""
    removed = np.array([op @ psi for op in ops])
    return removed @ removed.conj().T


def schmidt_weights(psi, n_frag):
    """Squared Schmidt coefficients by direct decomposition of the vector."""
    return np.linalg.svd(psi.reshape(2**n_frag, -1), compute_uv=False)**2


def bath_from_density(D, n_frag):
    left, sigma, right_h = np.linalg.svd(D[n_frag:, :n_frag],
                                         full_matrices=False)
    r = int(np.sum(sigma > TOL))
    return left[:, :r], sigma, right_h[:r].conj().T


def outside_bath(D, n_frag, bath):
    """Occupations and orbitals of the environment orthogonal to the bath."""
    D_ee = D[n_frag:, n_frag:]
    values, vectors = np.linalg.eigh(np.eye(len(D_ee)) - bath @ bath.conj().T)
    rest = vectors[:, values > 0.5]
    occ, rot = np.linalg.eigh(rest.conj().T @ D_ee @ rest)
    return occ, rest @ rot


def frozen_probability(psi, ops, n_frag, occ, orbitals):
    """Probability that outside orbitals are filled (occ > 1/2) or empty."""
    for k, n_k in enumerate(occ):
        c = sum(np.conj(orbitals[i, k]) * ops[n_frag + i]
                for i in range(orbitals.shape[0]))
        if n_k > 0.5:
            psi = c.conj().T @ (c @ psi)
        else:
            psi = c @ (c.conj().T @ psi)
    return np.vdot(psi, psi).real


def verify(C, n_frag, ops):
    """Compare one-particle formulas with the explicit many-electron state."""
    L, N = C.shape
    D = C @ C.conj().T
    psi = determinant_state(C, ops)
    assert np.allclose(density_matrix(psi, ops), D, atol=1e-10)
    bath, sigma, partners = bath_from_density(D, n_frag)
    r = bath.shape[1]
    assert r <= min(n_frag, L - n_frag, N, L - N)
    # singular values against the fragment occupations
    n = np.linalg.eigvalsh(D[:n_frag, :n_frag])
    sigma_sq = np.zeros(n_frag)
    sigma_sq[:len(sigma)] = sigma**2
    assert np.allclose(np.sort(sigma_sq), np.sort(n * (1 - n)), atol=1e-10)
    # the same bath from rotated occupied orbitals
    pop, W = np.linalg.eigh(C[:n_frag].conj().T @ C[:n_frag])
    frac = (pop > TOL) & (pop < 1 - TOL)
    beta = C[n_frag:] @ W[:, frac] / np.sqrt(1 - pop[frac])
    assert np.allclose(beta @ beta.conj().T, bath @ bath.conj().T, atol=1e-7)
    # Schmidt weights: direct decomposition against products of occupations
    direct = schmidt_weights(psi, n_frag)
    product = np.ones(1)
    for x in n[(n > TOL) & (n < 1 - TOL)]:
        product = np.concatenate([product * x, product * (1 - x)])
    product = np.sort(product)[::-1]
    assert len(product) == 2**r
    assert np.allclose(direct[:2**r], product, atol=1e-10)
    assert np.all(direct[2**r:] < 1e-12)
    # everything outside fragment and bath is exactly filled or empty
    occ, orbitals = outside_bath(D, n_frag, bath)
    assert np.allclose(occ * (1 - occ), 0, atol=1e-10)
    frozen = frozen_probability(psi, ops, n_frag, occ, orbitals)
    assert abs(frozen - 1) < 1e-9
    return dict(D=D, psi=psi, bath=bath, sigma=sigma, partners=partners, n=n,
                r=r, direct=direct, product=product, occ=occ,
                orbitals=orbitals, frozen=frozen)


def show(values, digits=4):
    values = np.round(np.real(np.atleast_1d(values)), digits) + 0.0
    return "  ".join(f"{v:.{digits}f}" for v in values)


rng = np.random.default_rng(7)
ops7 = annihilators(7)

# Random complex determinants: the rank should reach the bound
print("Random determinants, L = 7 orbitals: N, n_frag -> bath size, Schmidt terms")
for N, n_frag in [(3, 2), (4, 3), (3, 5), (2, 3), (6, 3)]:
    raw = rng.normal(size=(7, N)) + 1j * rng.normal(size=(7, N))
    res = verify(np.linalg.qr(raw)[0], n_frag, ops7)
    assert res["r"] == min(n_frag, 7 - n_frag, N, 7 - N)
    terms = int(np.sum(res["direct"] > 1e-12))
    print(f"  {N}, {n_frag} -> {res['r']}, {terms}")

# Six-site ring, hopping -1, three electrons of one spin, two-site fragment
hop = np.zeros((6, 6))
for i in range(6):
    hop[i, (i + 1) % 6] = hop[(i + 1) % 6, i] = -1.0
ring = verify(np.linalg.eigh(hop)[1][:, :3], 2, annihilators(6))
D_ring = ring["D"]
columns = D_ring[2:, :2]
gram = columns.T @ columns
assert np.allclose(gram, gram[0, 0] * np.eye(2), atol=1e-12)
assert abs(D_ring[0, 1]) > 0.1      # site orbitals do not diagonalize D_FF
site_bath = columns / np.linalg.norm(columns, axis=0)
assert np.allclose(site_bath @ site_bath.T,
                   ring["bath"] @ ring["bath"].T, atol=1e-10)
print("Ring: D between sites at distance 0,1,2,3:", show(D_ring[0, :4]))
print("Ring: eigenvalues n of D_FF:", show(ring["n"]))
print("Ring: singular values of D_EF:", show(ring["sigma"]))
print("Ring: bath partner of site 1 on sites 3-6:", show(site_bath[:, 0]))
print("Ring: bath partner of site 2 on sites 3-6:", show(site_bath[:, 1]))
print("Ring: Schmidt weights, direct:", show(ring["direct"]))

# BeH2, one spin of the closed-shell determinant, hydrogens as fragment
bond = 1.3
mol = gto.M(atom=[["H", (0, 0, -bond)], ["H", (0, 0, bond)],
                  ["Be", (0, 0, 0)]], basis="sto-3g", unit="Angstrom",
            verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
energy = mf.kernel()
assert mf.converged
s_val, s_vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
root_S = (s_vec * np.sqrt(s_val)) @ s_vec.T
C = root_S @ mf.mo_coeff[:, mf.mo_occ > 0]
L, N = C.shape
assert np.allclose(C.T @ C, np.eye(N), atol=1e-10)
mol_res = verify(C, 2, ops7)
D, bath, partners = mol_res["D"], mol_res["bath"], mol_res["partners"]
labels = [lab.split()[-1] for lab in mol.ao_labels()[2:]]
print(f"BeH2: Be-H distance {bond:.1f} angstrom, RHF/STO-3G energy "
      f"{energy:.6f} hartree")
print(f"BeH2: spatial orbitals {L}, occupied per spin {N}, fragment orbitals 2")
print("BeH2: D_FF row 1:", show(D[0, :2]), "| row 2:", show(D[1, :2]))
for k, lab in enumerate(labels):
    print(f"BeH2: D_EF row Be {lab}:", show(D[2 + k, :2]))
print("BeH2: eigenvalues n of D_FF:", show(mol_res["n"]))
print("BeH2: singular values of D_EF:", show(mol_res["sigma"]))
print("BeH2: order of Be coefficients below:", ", ".join(labels))
for k in range(mol_res["r"]):
    sign = np.sign(bath[np.argmax(np.abs(bath[:, k])), k])
    b, v = sign * bath[:, k], sign * partners[:, k]
    n_k = v @ D[:2, :2] @ v
    assert np.linalg.norm(D[:2, :2] @ v - n_k * v) < 1e-6
    assert abs(b @ D[2:, 2:] @ b - (1 - n_k)) < 1e-6
    print(f"BeH2: bath {k + 1} on Be:", show(b))
    print(f"BeH2: bath {k + 1} partner on H,H:", show(v),
          f"| n = {n_k:.4f}, bath occupation = {b @ D[2:, 2:] @ b:.4f}")
occ, orbitals = mol_res["occ"], mol_res["orbitals"]
core = orbitals[:, occ > 0.5]
assert core.shape[1] == 1
core = core[:, 0] * np.sign(core[np.argmax(np.abs(core[:, 0])), 0])
print("BeH2: occupations outside the bath:", show(occ))
print("BeH2: core orbital on Be:", show(core))
print("BeH2: Schmidt weights, direct:", show(mol_res["direct"], 5))
print("BeH2: Schmidt weights, products of n and 1-n:",
      show(mol_res["product"], 5))
print(f"BeH2: probability of core filled and rest empty: "
      f"{mol_res['frozen']:.8f}")

# Removing either bath orbital leaves an environment orbital partly filled
for k in range(mol_res["r"]):
    occ_cut, _ = outside_bath(D, 2, np.delete(bath, k, axis=1))
    assert np.max(occ_cut * (1 - occ_cut)) > 0.05
    print(f"BeH2: outside occupations without bath {k + 1}:", show(occ_cut))

# Size of the embedded problem, both spins
n_emb = 2 + mol_res["r"]
electrons_spin = np.trace(D[:2, :2]) + np.trace(bath.T @ D[2:, 2:] @ bath)
n_el = int(round(electrons_spin))
assert abs(electrons_spin - n_el) < 1e-8
print(f"BeH2: embedded orbitals {n_emb}, electrons (both spins) {2 * n_el}")
print(f"BeH2: determinants with equal spin numbers: full {comb(L, N)**2}, "
      f"embedded {comb(n_emb, n_el)**2}")

# The same molecule with the five Be orbitals as fragment
be_res = verify(C[[2, 3, 4, 5, 6, 0, 1]], 5, ops7)
assert be_res["r"] == 2
print(f"Be as fragment: 5 fragment orbitals, bath size {be_res['r']}, n:",
      show(be_res["n"]))

# Contrast: a random three-electron state that is not a determinant
electron_count = np.array([bin(i).count("1") for i in range(2**7)])
psi = rng.normal(size=2**7) * (electron_count == 3)
psi /= np.linalg.norm(psi)
D_gen = density_matrix(psi, ops7)
assert np.linalg.norm(D_gen @ D_gen - D_gen) > 0.1
bath_gen, _, _ = bath_from_density(D_gen, 2)
occ_gen, orb_gen = outside_bath(D_gen, 2, bath_gen)
terms_gen = int(np.sum(schmidt_weights(psi, 2) > 1e-12))
frozen_gen = frozen_probability(psi, ops7, 2, occ_gen, orb_gen)
assert terms_gen <= 4 and np.max(occ_gen * (1 - occ_gen)) > 0.05
assert frozen_gen < 0.99
print(f"Random non-determinant: rank of D_EF {bath_gen.shape[1]}, "
      f"Schmidt terms {terms_gen}")
print("Random non-determinant: occupations outside the bath:", show(occ_gen))
print(f"Random non-determinant: probability of frozen outside pattern: "
      f"{frozen_gen:.4f}")

print("OK")
```

Running it gives:

```
Random determinants, L = 7 orbitals: N, n_frag -> bath size, Schmidt terms
  3, 2 -> 2, 4
  4, 3 -> 3, 8
  3, 5 -> 2, 4
  2, 3 -> 2, 4
  6, 3 -> 1, 2
Ring: D between sites at distance 0,1,2,3: 0.5000  0.3333  0.0000  -0.1667
Ring: eigenvalues n of D_FF: 0.1667  0.8333
Ring: singular values of D_EF: 0.3727  0.3727
Ring: bath partner of site 1 on sites 3-6: 0.0000  -0.4472  0.0000  0.8944
Ring: bath partner of site 2 on sites 3-6: 0.8944  0.0000  -0.4472  0.0000
Ring: Schmidt weights, direct: 0.6944  0.1389  0.1389  0.0278
BeH2: Be-H distance 1.3 angstrom, RHF/STO-3G energy -15.561278 hartree
BeH2: spatial orbitals 7, occupied per spin 3, fragment orbitals 2
BeH2: D_FF row 1: 0.5179  0.0055 | row 2: 0.0055  0.5179
BeH2: D_EF row Be 1s: -0.0423  -0.0423
BeH2: D_EF row Be 2s: 0.3506  0.3506
BeH2: D_EF row Be 2px: 0.0000  0.0000
BeH2: D_EF row Be 2py: 0.0000  0.0000
BeH2: D_EF row Be 2pz: -0.3534  0.3534
BeH2: eigenvalues n of D_FF: 0.5124  0.5235
BeH2: singular values of D_EF: 0.4998  0.4994
BeH2: order of Be coefficients below: 1s, 2s, 2px, 2py, 2pz
BeH2: bath 1 on Be: 0.0000  0.0000  0.0000  0.0000  1.0000
BeH2: bath 1 partner on H,H: -0.7071  0.7071 | n = 0.5124, bath occupation = 0.4876
BeH2: bath 2 on Be: -0.1197  0.9928  0.0000  0.0000  0.0000
BeH2: bath 2 partner on H,H: 0.7071  0.7071 | n = 0.5235, bath occupation = 0.4765
BeH2: occupations outside the bath: 0.0000  0.0000  1.0000
BeH2: core orbital on Be: 0.9928  0.1197  0.0000  0.0000  0.0000
BeH2: Schmidt weights, direct: 0.26820  0.25526  0.24416  0.23238
BeH2: Schmidt weights, products of n and 1-n: 0.26820  0.25526  0.24416  0.23238
BeH2: probability of core filled and rest empty: 1.00000000
BeH2: outside occupations without bath 1: 0.0000  0.0000  0.4876  1.0000
BeH2: outside occupations without bath 2: 0.0000  0.0000  0.4765  1.0000
BeH2: embedded orbitals 4, electrons (both spins) 4
BeH2: determinants with equal spin numbers: full 1225, embedded 36
Be as fragment: 5 fragment orbitals, bath size 2, n: 0.0000  0.0000  0.4765  0.4876  1.0000
Random non-determinant: rank of D_EF 2, Schmidt terms 4
Random non-determinant: occupations outside the bath: 0.2424  0.4567  0.6144
Random non-determinant: probability of frozen outside pattern: 0.3362
OK
```
